# Plane-wave coefficients on FFT grids: storage, grid size and Parseval's relation: verification in Python

```python
"""FFT conventions of the plane-wave method (Rydberg units, bohr).
Tests: index map m -> m mod N, discrete orthogonality, sign and 1/N of the FFT,
Parseval with the cell volume, kinetic energy, aliasing.  Independent roads:
explicit sums, real-space lattice sums, Cartesian Gauss-Legendre quadrature."""
import itertools
import math
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.integrate import quad

pi = np.pi
def signed(k, N):
    return k if k <= (N - 1) // 2 else k - N
def cs(z, p=".4f"):
    return f"({z.real:{p}}{z.imag:+{p}}i)"

# ---- index map and discrete orthogonality
for N in range(1, 14):
    ms = [signed(k, N) for k in range(N)]
    assert ms == list(np.rint(np.fft.fftfreq(N) * N).astype(int))
    assert [m % N for m in ms] == list(range(N))
    for d in range(-2 * N, 2 * N + 1):
        assert int(math.fmod(math.fmod(d, N) + N, N)) == d % N   # C-style remainder
        s = sum(np.exp(2j * pi * d * n / N) for n in range(N))
        assert abs(s - (N if d % N == 0 else 0)) < 1e-11
print("N=5 signed m at k=0..4:", [signed(k, 5) for k in range(5)])
print("N=12 signed m at k=0..11:", [signed(k, 12) for k in range(12)])

# ---- example A: one dimension
L = 9.55
c1 = {-2: 1, -1: 2j, 0: 3, 1: -1, 2: 2}
f1 = lambda x: sum(v * np.exp(2j * pi * m * x / L) for m, v in c1.items())
I1 = quad(lambda x: abs(f1(x))**2, 0, L, epsabs=1e-11)[0]
print(f"A: L = {L} bohr; coefficients m=-2..2: 1, 2i, 3, -1, 2")
print(f"A: quadrature of |f|^2 = {I1:.6f} bohr; divided by L = {I1/L:.6f}")
assert abs(I1 - 19 * L) < 1e-9
for N, expect in ((5, 19), (4, 23)):
    samp = np.array([f1(n * L / N) for n in range(N)])
    A = np.zeros(N, complex)
    for m, v in c1.items():
        A[m % N] += v
    assert np.allclose(np.fft.fft(samp) / N, A, rtol=0, atol=1e-13)
    gs = L / N * np.sum(abs(samp)**2)
    assert abs(gs - expect * L) < 1e-10
    print(f"A: N={N} array:", " ".join(cs(z, ".0f") for z in A))
    print(f"A: N={N} samples:", " ".join(cs(np.round(z, 4) + (0 + 0j)) for z in samp))
    print(f"A: N={N} sum|f_n|^2 = {np.sum(abs(samp)**2):.4f}; (L/N) sum = {gs:.4f} bohr = {gs/L:.4f} L")

# ---- example B: hexagonal cell
a, c, Ecut, alpha = 6.04, 9.55, 30.0, 0.5
ang = pc["Bohr radius"][0] * 1e10
ev = pc["Rydberg constant times hc in eV"][0]
cell = np.array([[a, 0, 0], [-a / 2, a * 3**0.5 / 2, 0], [0, 0, c]])
Om = abs(np.dot(cell[0], np.cross(cell[1], cell[2])))
rec = 2 * pi / Om * np.array([np.cross(cell[(i + 1) % 3], cell[(i + 2) % 3]) for i in range(3)])
assert np.allclose(rec @ cell.T, 2 * pi * np.eye(3), atol=1e-13)
tau = np.array([1 / 3, 2 / 3, 1 / 4]) @ cell
bound = Ecut**0.5 * np.linalg.norm(cell, axis=1) / (2 * pi)
M = np.floor(bound).astype(int)
allm = np.array(list(itertools.product(range(-15, 16), repeat=3)))  # wide search
mil = allm[np.sum((allm @ rec)**2, axis=1) <= Ecut]
assert np.all(abs(mil).max(axis=0) <= M)
G = mil @ rec
G2 = np.sum(G**2, axis=1)
Nw, Nd = (12, 12, 20), (24, 24, 36)
Nt = int(np.prod(Nw))
kk = mil % np.array(Nw)
assert len(set(map(tuple, kk))) == len(mil)
assert np.array_equal(mil, [[signed(k[i], Nw[i]) for i in range(3)] for k in kk])
print(f"B: a = {a} bohr ({a*ang:.3f} A), c = {c} bohr ({c*ang:.3f} A), Omega = {Om:.5f} bohr^3")
print(f"B: |b1| = {np.linalg.norm(rec[0]):.5f}, |b3| = {np.linalg.norm(rec[2]):.5f} 1/bohr")
print(f"B: Ecut = {Ecut} Ry ({Ecut*ev:.1f} eV), sqrt = {Ecut**0.5:.5f} 1/bohr; alpha = {alpha} 1/bohr^2")
print("B: tau = (1/3, 2/3, 1/4) fractional; bounds sqrt(Ecut)|a_i|/2pi =", np.round(bound, 4))
print("B: M =", M, " largest |m| in sphere =", abs(mil).max(axis=0), " plane waves =", len(mil))
print("B: 2M+1 =", 2 * M + 1, " 4M+1 =", 4 * M + 1, " grids", Nw, Nd)
print(f"B: N = {Nt}, Omega/N = {Om/Nt:.6f} bohr^3")

def synth(coef, Ns):
    A = np.zeros(Ns, complex)
    A[tuple((mil % np.array(Ns)).T)] = coef
    return A, A.size * np.fft.ifftn(A)

pref = (pi / alpha)**1.5 / Om
fG = pref * np.exp(-G2 / (4 * alpha)) * np.exp(-1j * G @ tau)
A, fr = synth(fG, Nw)
grid = (np.indices(Nw).reshape(3, -1).T / np.array(Nw)) @ cell
phases = np.exp(1j * grid @ G.T)
assert abs(phases @ fG - fr.ravel()).max() < 1e-12           # explicit sum
# uncut g sampled in real space; aliasing from outside the box is below 1e-13
R = np.array(list(itertools.product(range(-3, 4), repeat=3))) @ cell
g = sum(np.exp(-alpha * np.sum((grid - tau - r)**2, axis=1)) for r in R).reshape(Nw)
gG = (np.fft.fftn(g) / Nt)[tuple(kk.T)]
assert abs(gG - fG).max() < 1e-12
print(f"B: f(G=0) = (pi/alpha)^1.5/Omega = {pref:.7f}; (pi/alpha)^1.5 = {pref*Om:.5f} bohr^3")
j = [tuple(m) for m in mil].index((-2, 3, -5))
flat = (kk[j, 0] * Nw[1] + kk[j, 1]) * Nw[2] + kk[j, 2]
assert A.ravel()[flat] == fG[j]
print(f"B: m=(-2,3,-5) -> k={kk[j]}, address {flat}, |G|^2 = {G2[j]:.5f} Ry")
print(f"B: f(G) formula {cs(fG[j], '.5e')}, fft(g)/N {cs(gG[j], '.5e')}")
print(f"B: |f(G)| = {abs(fG[j]):.5e}, phase = {np.degrees(np.angle(gG[j])):.3f} deg")
pk = np.array(np.unravel_index(abs(fr).argmax(), Nw))
pw = np.array(np.unravel_index(abs(np.fft.fftn(A)).argmax(), Nw))
assert tuple(pk) == (4, 8, 5) and tuple(pw) == (8, 4, 15)
assert abs(phases.conj() @ fG - np.fft.fftn(A).ravel()).max() < 1e-12   # f(-r)
print(f"B: peak at n={pk}, height {abs(fr).max():.7f}; wrong sign: n={pw}; ifft without N: {abs(fr).max()/Nt:.5e}")

def gauss_norm(coef):
    """Integral of |f|^2 over the box a x sqrt(3)a x c (two cells), halved."""
    E, W = [], []
    for ax, (ln, n) in enumerate(((a, 48), (a * 3**0.5, 64), (c, 64))):
        x, w = np.polynomial.legendre.leggauss(n)
        E.append(np.exp(1j * np.outer(G[:, ax], ln * (x + 1) / 2)))
        W.append(w * ln / 2)
    xy = (E[0][:, :, None] * E[1][:, None, :]).reshape(len(G), -1)
    val = xy.T @ (coef[:, None] * E[2])
    return 0.5 * np.outer(W[0], W[1]).ravel() @ abs(val)**2 @ W[2]

rng = np.random.default_rng(1)
rand = rng.normal(size=len(G)) + 1j * rng.normal(size=len(G))
for name, co in (("Gaussian", fG), ("random", rand)):
    v = synth(co, Nw)[1]
    forms = [gauss_norm(co), Om * np.sum(abs(co)**2), Om / Nt * np.sum(abs(v)**2),
             Om / Nt**2 * np.sum(abs(np.fft.fftn(v))**2)]
    assert np.allclose(forms, forms[0], rtol=1e-10, atol=0)
    print(f"B: {name}: quadrature, Om sum|f(G)|^2, grid, fft form [bohr^3]:")
    print("   " + "  ".join(f"{x:.9g}" for x in forms))
R2 = np.sum(R**2, axis=1)
S = (pi / (2 * alpha))**1.5 * np.exp(-alpha * R2 / 2)
norm = Om * np.sum(abs(fG)**2)
assert abs(norm / S.sum() - 1) < 1e-10        # tail beyond the cutoff ~1e-12
print(f"B: sum|f(G)|^2 = {norm/Om:.8f}; sum_n|f|^2 = {np.sum(abs(fr)**2):.6f}; "
      f"sum|fft|^2 = {np.sum(abs(np.fft.fftn(fr))**2):.3f}")
print(f"B: overlap sum_R S_R = {S.sum():.8f} bohr^3; R=0 term = {S.max():.8f} bohr^3")

# ---- normalized orbital, kinetic energy
cG = gG * Om**0.5 / norm**0.5
T = np.sum(abs(cG)**2 * G2)
T_real = np.sum(alpha * (3 - alpha * R2) * S) / S.sum()
T_bad = np.sum(abs(cG)**2 * np.sum((kk @ rec)**2, axis=1))
assert abs(gauss_norm(cG / Om**0.5) - 1) < 1e-10
assert abs(T - T_real) < 1e-9 and T_bad > 10 * T
print(f"B: sum|c|^2 = {np.sum(abs(cG)**2):.10f}; c(0) = {abs(cG).max():.6f}")
print(f"B: T (signed m) = {T:.8f} Ry; real space = {T_real:.8f} Ry; 3 alpha = {3*alpha} Ry")
print(f"B: T with unsigned k used as m = {T_bad:.3f} Ry")

# ---- density: convolution against the two grids
table = {tuple(int(x) for x in m): v for m, v in zip(mil, cG)}
def conv(q):
    return sum(v * np.conj(table.get((m[0] - q[0], m[1] - q[1], m[2] - q[2]), 0.0))
               for m, v in table.items()) / Om
nw, nd = (np.fft.fftn(abs(synth(cG, Ns)[1])**2 / Om) / np.prod(Ns) for Ns in (Nw, Nd))
assert abs(nw[0, 0, 0] * Om - 1) < 1e-12 and abs(nd[0, 0, 0] * Om - 1) < 1e-12
for q in ((5, 0, 0), (-7, 0, 0), (3, -8, 2), (0, 0, -13)):
    assert abs(nd[q[0] % 24, q[1] % 24, q[2] % 36] - conv(q)) < 1e-15
exact = conv((5, 0, 0))
alias = sum(conv((5 + 12 * s, 12 * t, 20 * u)) for s, t, u in itertools.product((-1, 0, 1), repeat=3))
assert abs(nw[5, 0, 0] - alias) < 1e-15
rel = abs(nw[5, 0, 0] - exact) / abs(exact)
assert rel > 1e-5
print(f"B: n(0): small grid {nw[0,0,0].real:.8e}, large {nd[0,0,0].real:.8e}, 1/Omega {1/Om:.8e} 1/bohr^3")
print(f"B: |n(5,0,0)|: convolution {abs(exact):.6e}, large grid {abs(nd[5,0,0]):.6e} 1/bohr^3")
print(f"B: |n(5,0,0)| small grid {abs(nw[5,0,0]):.6e} 1/bohr^3, relative error {rel:.3e}")
print(f"B: alias |n(-7,0,0)| = {abs(conv((-7, 0, 0))):.4e} 1/bohr^3")
print("ALL CHECKS PASSED")
```

Printed output:

```
N=5 signed m at k=0..4: [0, 1, 2, -2, -1]
N=12 signed m at k=0..11: [0, 1, 2, 3, 4, 5, -6, -5, -4, -3, -2, -1]
A: L = 9.55 bohr; coefficients m=-2..2: 1, 2i, 3, -1, 2
A: quadrature of |f|^2 = 181.450000 bohr; divided by L = 19.000000
A: N=5 array: (3+0i) (-1+0i) (2+0i) (1+0i) (0+2i)
A: N=5 samples: (5.0000+2.0000i) (2.1660+0.2548i) (5.9116-3.1569i) (3.5605-0.0792i) (-1.6382+0.9813i)
A: N=5 sum|f_n|^2 = 95.0000; (L/N) sum = 181.4500 bohr = 19.0000 L
A: N=4 array: (3+0i) (-1+0i) (3+0i) (0+2i)
A: N=4 samples: (5.0000+2.0000i) (2.0000-1.0000i) (7.0000-2.0000i) (-2.0000+1.0000i)
A: N=4 sum|f_n|^2 = 92.0000; (L/N) sum = 219.6500 bohr = 23.0000 L
B: a = 6.04 bohr (3.196 A), c = 9.55 bohr (5.054 A), Omega = 301.72263 bohr^3
B: |b1| = 1.20119, |b3| = 0.65793 1/bohr
B: Ecut = 30.0 Ry (408.2 eV), sqrt = 5.47723 1/bohr; alpha = 0.5 1/bohr^2
B: tau = (1/3, 2/3, 1/4) fractional; bounds sqrt(Ecut)|a_i|/2pi = [5.2652 5.2652 8.325 ]
B: M = [5 5 8]  largest |m| in sphere = [5 5 8]  plane waves = 833
B: 2M+1 = [11 11 17]  4M+1 = [21 21 33]  grids (12, 12, 20) (24, 24, 36)
B: N = 2880, Omega/N = 0.104765 bohr^3
B: f(G=0) = (pi/alpha)^1.5/Omega = 0.0521990; (pi/alpha)^1.5 = 15.74961 bohr^3
B: m=(-2,3,-5) -> k=[10  3 15], address 2475, |G|^2 = 20.92167 Ry
B: f(G) formula (1.29452e-06-7.47394e-07i), fft(g)/N (1.29452e-06-7.47394e-07i)
B: |f(G)| = 1.49479e-06, phase = -30.000 deg
B: peak at n=[4 8 5], height 0.9999985; wrong sign: n=[ 8  4 15]; ifft without N: 3.47222e-04
B: Gaussian: quadrature, Om sum|f(G)|^2, grid, fft form [bohr^3]:
   5.57198341  5.57198341  5.57198341  5.57198341
B: random: quadrature, Om sum|f(G)|^2, grid, fft form [bohr^3]:
   514713.624  514713.624  514713.624  514713.624
B: sum|f(G)|^2 = 0.01846724; sum_n|f|^2 = 53.185644; sum|fft|^2 = 153174.655
B: overlap sum_R S_R = 5.57198341 bohr^3; R=0 term = 5.56832800 bohr^3
B: sum|c|^2 = 1.0000000000; c(0) = 0.384115
B: T (signed m) = 1.49401669 Ry; real space = 1.49401669 Ry; 3 alpha = 1.5 Ry
B: T with unsigned k used as m = 124.702 Ry
B: n(0): small grid 3.31430231e-03, large 3.31430231e-03, 1/Omega 3.31430231e-03 1/bohr^3
B: |n(5,0,0)|: convolution 4.006871e-07, large grid 4.006871e-07 1/bohr^3
B: |n(5,0,0)| small grid 4.007456e-07 1/bohr^3, relative error 1.460e-04
B: alias |n(-7,0,0)| = 5.8516e-11 1/bohr^3
ALL CHECKS PASSED
```
